# Sputtered depth of silicon from fluence, yield and atomic density

## Problem

A silicon crystal is bombarded with ions. The fluence, meaning the number of ions that have arrived per unit area of the surface, is $\Phi=10^{16}\ \mathrm{cm^{-2}}$. On average each ion ejects $Y=2$ silicon atoms from the surface; this number is the sputter yield.

(a) Verify, using the atomic density of silicon, that the bombardment removes about 4 nm of silicon.

(b) The ions come to rest inside the crystal. Suppose that they stay there and that each takes up as much volume as one silicon atom. By how much does the surface drop, measured from a marker buried far below the region the ions reach?

(c) If the ions stop at a mean depth of 30 nm, at roughly what fluence does the erosion begin to uncover the bulk of the implanted ions, and what happens to the surface composition beyond that?

The yield is a given number here. In reality it depends on the ion, its energy and its angle of incidence. It is taken as constant during the bombardment in (a) and (b), and the erosion as uniform over the surface on average.

## First estimate by scaling

The removed depth $d$ can depend on the number of atoms lost per area, $Y\Phi$, and on the volume that one atom occupies. If neighbouring atoms are a distance $\ell$ apart, that volume is of order $\ell^3$. The number lost per area has the dimension 1/length², and the volume per atom has the dimension length³. Their product is a length, and it is proportional to the number of atoms lost, as a removed depth must be:

$$d\sim Y\Phi\,\ell^3 .$$

Atoms in solids are a few tenths of a nanometre apart. Take the round value $\ell=0.25$ nm. Since $1\ \mathrm{cm^2}=10^{14}\ \mathrm{nm^2}$, the fluence is $100\ \mathrm{nm^{-2}}$ and the loss is $Y\Phi=200\ \mathrm{nm^{-2}}$. Then

$$d\sim 200\ \mathrm{nm^{-2}}\times(0.25\ \mathrm{nm})^3\approx 3.1\ \mathrm{nm}.$$

The same estimate can be read in layers. A layer one atom thick holds about $1/\ell^2=16$ atoms per nm², so 200 atoms per nm² make up about 12 layers, each 0.25 nm thick.

For part (b), each ion takes away two atomic volumes and brings in one. The net loss is one volume per ion, half of the loss in (a), and the surface should drop by about 1.6 nm.

The estimate fixes the order of magnitude. It cannot confirm the figure 4, because $\ell$ was guessed and enters as a cube.

## Exact solution

### The atomic density

Silicon has the diamond structure. Its conventional cell is a cube of edge $a$, and the atoms belonging to one cell are counted as follows:

- 8 corner atoms, each shared by 8 cells, contribute $8\cdot\tfrac18=1$;
- 6 face-centre atoms, each shared by 2 cells, contribute $6\cdot\tfrac12=3$;
- 4 atoms lie wholly inside the cell and contribute 4.

The cell therefore holds 8 atoms in the volume $a^3$, and the atomic density is

$$n=\frac{8}{a^3}.$$

With $a=0.5431$ nm the cell volume is $a^3=0.1602\ \mathrm{nm^3}$, so that

$$n=\frac{8}{0.1602\ \mathrm{nm^3}}=49.94\ \mathrm{nm^{-3}}=4.994\times10^{22}\ \mathrm{cm^{-3}},$$

where $1\ \mathrm{nm^{-3}}=10^{21}\ \mathrm{cm^{-3}}$ was used. Dividing the Avogadro constant by the molar volume of silicon gives the same number. This confirms the conversion of units, but it is not a second measurement, since the tabulated molar volume and lattice parameter are linked by the same cell count.

### The removed depth

Consider a surface area $A$. The number of ions that strike it is $\Phi A$, and each ejects $Y$ silicon atoms on average, so the number of atoms lost is

$$N_{\rm lost}=Y\Phi A .$$

A layer of the crystal with thickness $d$ and the same area has the volume $Ad$ and contains

$$N_{\rm layer}=nAd$$

atoms. The removed depth is defined as the thickness of the layer that contains the lost atoms. Setting the two numbers equal and dividing by $nA$ gives

$$nAd=Y\Phi A\quad\Longrightarrow\quad d=\frac{Y\Phi}{n}.$$

The area has cancelled. The units are $\mathrm{cm^{-2}}/\mathrm{cm^{-3}}=\mathrm{cm}$, as they should be. With the numbers,

$$d=\frac{2\times10^{16}\ \mathrm{cm^{-2}}}{4.994\times10^{22}\ \mathrm{cm^{-3}}}=4.005\times10^{-7}\ \mathrm{cm}\approx4.0\ \mathrm{nm}.$$

This verifies the statement in (a).

Three remarks fix what the formula covers.

First, if the yield changes during the bombardment, the argument holds for each small increment $d\Phi'$ of fluence, which removes the thickness $Y(\Phi')\,d\Phi'/n$. The sum of the increments is

$$d=\frac1n\int_0^{\Phi}Y(\Phi')\,d\Phi',$$

which returns $Y\Phi/n$ for constant $Y$. In general, $Y$ in the simple formula is the average over the fluence.

Second, $\Phi$ refers to the area of the surface itself. If the beam arrives at an angle $\theta$ to the surface normal, a beam of cross-section $A_b$ covers the larger area $A_b/\cos\theta$. A fluence $\Phi_b$ measured across the beam then corresponds to $\Phi=\Phi_b\cos\theta$ on the surface. The yield to be used is the one for that angle.

Third, $d$ is a thickness of crystalline silicon. If the damaged layer near the surface has a different density $n'$, the number of lost atoms is still $Y\Phi$ per area, but the layer that held them had the thickness $Y\Phi/n'=d\,n/n'$.

### The same result from atomic planes

The crystal can also be taken apart plane by plane. Parallel to a cube face, the atoms of the cell lie at the heights $0$, $a/4$, $a/2$ and $3a/4$. The 8 atoms are shared equally among these four planes, so each (001) plane holds 2 atoms per area $a^2$:

$$\sigma=\frac{2}{a^2}=6.781\times10^{14}\ \mathrm{cm^{-2}}.$$

The number of planes removed is

$$m=\frac{Y\Phi}{\sigma}=\frac{2\times10^{16}}{6.781\times10^{14}}\approx29.5 .$$

The planes are $a/4=0.1358$ nm apart, which gives $29.5\times0.1358\ \mathrm{nm}\approx4.0$ nm. In symbols,

$$m\,\frac a4=\frac{Y\Phi a^2}{2}\cdot\frac a4=\frac{Y\Phi a^3}{8}=\frac{Y\Phi}{n},$$

so the two routes agree identically. One plane is removed by the fluence $\sigma/Y=3.39\times10^{14}\ \mathrm{cm^{-2}}$.

This count was tested on an explicit block of crystal, 20 by 20 cells in area, from which atoms were taken in order of depth. The fluence and yield require 23597 atoms to go. Each plane of the block holds $2\times20^2=800$ atoms, so 29 planes are removed completely and the 30th about half. The next remaining atom belongs to the 30th plane, which lies 29 spacings below the first, at 3.94 nm. The difference from 4.005 nm is smaller than one plane spacing. It arises because atoms sit at discrete depths, while $d$ is a continuous average.

The choice of crystal face does not enter $d=Y\Phi/n$, since only the number of atoms per volume was used. The face can still affect the value of $Y$. To test the counting on another face, atoms were counted in a box of depth $d$ along the [111] direction, with a square cross-section of side 6.0 nm. The expected number is $200\ \mathrm{nm^{-2}}\times36\ \mathrm{nm^2}=7200$. The mean over 200 random positions of the box was 7191, which is lower by about 0.1 percent of the expected number.

### The drop of the surface when the ions stay

Part (b) asks for a different quantity. The depth $d$ measures how much silicon has left. The position of the surface depends also on what has been added.

Let $N_0$ be the number of silicon atoms per area above the deep marker before the bombardment. Each occupies the volume $1/n$, so the surface initially lies at the height

$$h_0=\frac{N_0}{n}$$

above the marker. After the bombardment $Y\Phi$ silicon atoms per area are missing. Let $f$ be the number of ions present in the crystal at the end, divided by the number that arrived. Ions that were reflected, or that entered and were later ejected, are not counted in $f$. With one silicon atomic volume per retained ion, the new height is

$$h=\frac{N_0-Y\Phi+f\Phi}{n}.$$

The drop of the surface is therefore

$$s=h_0-h=\frac{(Y-f)\,\Phi}{n}.$$

The yield enters with a plus sign because ejection lowers the surface, and the retained fraction with a minus sign because added ions lift it. The lift assumes that the crystal expands towards its free surface, since the substrate holds it laterally.

The limiting cases are instructive. If no ions are retained, $f=0$ and $s=d$. If $f=Y$, the surface stays where it was although silicon has been lost. If $f>Y$, the drop is negative and the surface rises. For an ion that takes up $g$ silicon volumes instead of one, $f$ is replaced by $gf$, because each retained ion then adds the volume $g/n$.

For $Y=2$ and complete retention, $f=1$,

$$s=\frac{(2-1)\times10^{16}\ \mathrm{cm^{-2}}}{4.994\times10^{22}\ \mathrm{cm^{-3}}}=2.0\times10^{-7}\ \mathrm{cm}=2.0\ \mathrm{nm}.$$

The crystal has lost 4.0 nm of silicon, yet its surface has dropped by half of that. Both statements are correct under the assumptions of part (b). A count of the ejected atoms would give the first number, and a measurement of the surface height against an unbombarded region would give the second if nothing else changed the volume. In real silicon, bombardment to this fluence with medium-mass or heavy ions, without heating, usually makes the implanted layer amorphous, and amorphous silicon is about 1.8 percent less dense than the crystal. A layer 50 nm thick would then swell by about 0.9 nm, so the measured drop could be clearly smaller than 2.0 nm.

### Are the ions really retained?

The value $f=1$ is an assumption that can be examined. In a simple bombardment model, 10000 ions strike an area of 100 nm², which is the given fluence. Each ion ejects a random number of atoms from the top of the column, drawn from a Poisson distribution with mean 2. It then stops at a random depth with mean 30 nm and spread (standard deviation) 10 nm, measured from the current surface. The distribution is Gaussian, and an ion whose drawn depth is not positive counts as reflected. Previously implanted ions can be ejected when they reach the top.

At the end, a fraction 0.9975 of the ions is in the crystal. Only 25 of the 10000 were reflected or ejected again. The surface of zero depth lies three spreads away from the mean stopping depth, so few ions stop close enough to be reached by an erosion of a few nanometres. In this model $f=1$ is a good approximation. It leaves out diffusion, by which real ions may reach the surface and escape.

The model lost 19809 silicon atoms, corresponding to 3.97 nm, where the formula with $Y=2$ gives 4.005 nm. The expected number of ejected atoms is 20000, and 191 silicon atoms are missing from it. At most 25 of these can be accounted for by ions ejected in place of silicon. The rest, at least 166, is random scatter: a sum of Poisson numbers with the total mean 20000 has the standard deviation $\sqrt{20000}\approx141$. The scatter is visible because the area is tiny. Over 1 cm² the mean loss is $2\times10^{16}$ atoms, and the same statistics would give a relative scatter of $1/\sqrt{2\times10^{16}}$, which is below $10^{-8}$.

The surface drop in the model follows from the same counts. The column holds $49.94\times100=4994$ atoms per nanometre of depth, and the net loss is $19809-9975=9834$ atoms, so

$$s=\frac{9834}{4994\ \mathrm{nm^{-1}}}=1.97\ \mathrm{nm}.$$

The formula with $Y=2$ and $f=1$ gives 2.00 nm. The small difference combines the scatter in the ejected number with the few ions that were not retained.

### The limit of high fluence

For part (c), follow an ion that has come to rest at the depth $R$. It is useful to count all ejected atoms, silicon and implanted ions together. Let $Y_t$ be their mean number per incident ion, and let it stay equal to 2. Each later ion removes $Y_t$ atoms from above the resting ion. It also adds, on average, some number $u$ of ions above it, because some of the new ions stop at smaller depths. Since one incident ion adds at most one ion, $0\le u\le1$. The depth of the resting ion thus shrinks by $(Y_t-u)/n$ per unit of fluence, and for constant $u$ it reaches the surface after the further fluence

$$\Phi_R=\frac{nR}{Y_t-u}.$$

The two extreme values of $u$ enclose the result even if $u$ varies on the way:

$$\frac{nR}{Y_t}\le\Phi_R\le\frac{nR}{Y_t-1}.$$

For $R=30$ nm, $nR=4.994\times10^{22}\times3.0\times10^{-6}\ \mathrm{cm^{-2}}=1.5\times10^{17}\ \mathrm{cm^{-2}}$. Hence $\Phi_R$ lies between $0.75\times10^{17}$ and $1.5\times10^{17}\ \mathrm{cm^{-2}}$. The fluence in the problem is about ten times smaller, which agrees with the nearly complete retention found above.

Beyond $\Phi_R$ the ejected atoms include many implanted ions. If bombardment continues, a steady state can form in which as many ions leave as arrive. Let $c$ be the fraction of implanted ions among the surface atoms, and assume that both species are ejected in proportion to their numbers there. Then $cY_t$ implanted ions leave per incident ion. If every incident ion enters the crystal, the steady state requires

$$cY_t=1\quad\Longrightarrow\quad c=\frac1{Y_t}=\frac12 .$$

Half of the surface atoms would then be implanted ions, and sputtering limits the concentration that implantation can reach. The condition $c<1$ demands $Y_t>1$; for a smaller yield more atoms arrive than leave, and this steady state does not exist. The value one half belongs to the simple model, without diffusion, escape of gas or preferential ejection of one species.

In the steady state the silicon yield is no longer 2 but $Y=Y_t-cY_t=Y_t-1=1$. The formula $d=Y\Phi/n$ with the initial yield would overstate the further silicon loss by a factor of two. The surface nevertheless recedes at the old rate. At the start, silicon is lost at the rate $Y_t$ per ion and one ion is added, a net loss of $Y_t-1$ atomic volumes. In the steady state, silicon is lost at the rate $Y_t-1$ and the number of ions in the crystal is constant, which is the same net loss.

## Comparison of the two

The scaling estimate and the full solution have the same form, since $1/n$ is the volume per atom. They differ in the length assigned to that volume. The solution corresponds to

$$\ell=n^{-1/3}=(49.94\ \mathrm{nm^{-3}})^{-1/3}\approx0.272\ \mathrm{nm},$$

while the estimate used 0.25 nm. The guess is 8 percent below this length, and the cube turns this into

$$\left(\frac{0.25}{0.272}\right)^3\approx0.78 .$$

This is the ratio of 3.1 nm to 4.0 nm, and also that of the 1.6 nm estimated for the surface drop to the calculated 2.0 nm.

A better value for the distance between neighbours would not have helped. In silicon this distance is $\sqrt3\,a/4=0.235$ nm, and its cube would give a removed depth of only 2.6 nm. The diamond structure is open: the volume per atom is about 1.54 times the cube of the neighbour distance. The scaling estimate leaves out this numerical factor.

The layer counts differ more: about 12 layers in the estimate against 29.5 planes in the crystal. The estimate imagined a simple cubic stack, with layers 0.25 nm apart and 16 atoms per nm² in each. The (001) planes of silicon are closer together, at 0.136 nm, and more sparsely filled, with 6.8 atoms per nm². A number of layers therefore has a meaning only when the planes are named, whereas the depth, for a given number of atoms lost per area, depends on the volume density alone.

With the atomic density known to four digits, the accuracy of the answer is set by the other two inputs. Since $d$ is proportional to $Y$ and to $\Phi$, an error of 10 percent in either one shifts the depth by 10 percent, or 0.4 nm. The statement "about 4 nm" is as precise as a yield of "two" allows. The inputs and results of the numerical tests are collected in the numerical output.

## Numbers as computed

```
fluence                               1.0e+16 cm^-2
sputter yield                         2.0 atoms/ion
lattice parameter of silicon          0.5431 nm
atomic density 8/a^3                  4.9940e+22 cm^-3
atomic density from molar volume      4.9940e+22 cm^-3
atoms lost per area                   2.0e+16 cm^-2
removed depth                         4.005e-07 cm
removed depth                         4.005 nm
atoms per area in a (001) plane       6.781e+14 cm^-2
spacing of (001) planes               0.1358 nm
number of (001) planes removed        29.50
fluence that removes one plane        3.390e+14 cm^-2
stripped block: atoms removed         23597
stripped block: depth of next atom    3.937 nm
[111] box: side length                6.0 nm
[111] box: mean atom count            7191
[111] box: count from yield*fluence   7200
bombardment: mean stopping depth      30.0 nm
bombardment: spread of stopping depth 10.0 nm
bombardment: surface area             100 nm^2
bombardment: number of ions           10000
bombardment: silicon atoms lost       19809
bombardment: silicon removed          3.97 nm
bombardment: retained ion fraction    0.9975
bombardment: surface drop             1.97 nm
surface drop formula, all ions stay   2.002 nm
```
